# Bound State of a Tight-Binding Chain with One Shifted Site

## Problem

An electron moves on an infinite chain of sites numbered \(n=0,\pm1,\pm2,\dots\), with spacing \(d\) and one orthonormal state \(|n\rangle\) per site. All sites have energy zero except site 0, whose energy is \(U\). Neighbouring sites are joined by the matrix element \(-t\), where \(t\) is real and nonzero. The Hamiltonian is

\[
H=U|0\rangle\langle0|-t\sum_n\big(|n+1\rangle\langle n|+|n\rangle\langle n+1|\big).
\]

1. How many bound states are there for \(U\neq0\), and at what energy?
2. How fast does the bound wavefunction decay, and what is the probability of finding the electron on the defect site?
3. What happens for a weak and for a strong defect?
4. In a GaAs/AlGaAs superlattice, one well is wider than the others. Using \(t=4.80\) meV, \(U=-16.25\) meV and \(d=10.0\) nm, find the energy of the electron level and its depth below the miniband.

A bound state is an eigenstate with finite \(\sum_n|\psi_n|^2\), where \(\psi_n=\langle n|\psi\rangle\).

## Hints

**Hint 1.** Write the eigenvalue equation at a site away from the defect. It is a recursion with constant coefficients, so try \(\psi_n=\lambda^n\).

**Hint 2.** The two values of \(\lambda\) at a given energy have product 1. Ask when one of the solutions can decay.

**Hint 3.** The left and right halves of the chain share the amplitude \(\psi_0\). The equation at site 0 has not yet been used.

**Hint 4.** You now have two expressions for \(E\). Equate them to find \(U\) in terms of \(\lambda\), then compare \(E^2\) with \(U^2\). Squaring loses a sign, which must be recovered separately.

## Full solution

### The host band

Projecting \(H|\psi\rangle=E|\psi\rangle\) onto \(\langle n|\) gives

\[
E\psi_n=-t(\psi_{n+1}+\psi_{n-1}),\qquad n\neq0,
\]

\[
E\psi_0=U\psi_0-t(\psi_1+\psi_{-1}).
\]

Without the defect, the first equation holds at every site. Inserting \(\psi_n=e^{iknd}\) and dividing by \(e^{iknd}\) gives

\[
E=-t(e^{ikd}+e^{-ikd})=-2t\cos kd .
\]

The band therefore covers \(-2|t|\le E\le2|t|\), and the zero of energy is its centre.

### Which energies allow a bound state

Away from the defect, \(\psi_n=\lambda^n\) gives

\[
E=-t\left(\lambda+\frac1\lambda\right),
\qquad
\lambda^2+\frac Et\lambda+1=0 .
\]

The product of the two roots is 1. Since \(H\) is Hermitian, \(E\) is real, and there are three cases.

- If \(|E|<2|t|\), the roots are \(e^{\pm i\theta}\). A combination \(ae^{i\theta n}+be^{-i\theta n}\) has mean square modulus \(|a|^2+|b|^2\) over a long stretch, so its norm diverges.
- If \(|E|=2|t|\), the roots coincide at \(1\) or \(-1\). The general solution is \((a+bn)(\pm1)^n\), which does not decay either.
- If \(|E|>2|t|\), the roots are real and different. One has modulus below 1 and the other above 1.

A bound state must therefore lie outside the band. Let \(\lambda\) now denote the root with \(|\lambda|<1\). On the right, the general solution is \(a\lambda^n+b\lambda^{-n}\). It holds from \(n=0\) onwards, because the equation at site 1 already contains \(\psi_0\). The second term grows, so \(b=0\) and \(a=\psi_0\). The same argument on the left gives

\[
\psi_n=\psi_0\lambda^{|n|}.
\]

If \(\psi_0\) were zero, every amplitude would vanish. No bound state with a node on the defect has been missed.

### The condition at the defect

Now \(\psi_1=\psi_{-1}=\lambda\psi_0\). Dividing the equation at site 0 by \(\psi_0\) gives

\[
E=U-2t\lambda .
\]

Setting this equal to the energy found away from the defect,

\[
U-2t\lambda=-t\lambda-\frac t\lambda
\quad\Longrightarrow\quad
U=t\left(\lambda-\frac1\lambda\right).
\]

Multiplication by \(\lambda/t\) turns this into

\[
\lambda^2-\frac Ut\lambda-1=0 .
\]

The discriminant \(U^2/t^2+4\) is positive, so both roots are real. Their product is \(-1\). Either one root has modulus below 1 and the other above 1, or the roots are \(1\) and \(-1\). In the second case their sum \(U/t\) is zero. Hence every \(U\neq0\) gives exactly one bound state, however weak the defect, and \(U=0\) gives none.

### The energy

Square the expressions for \(E\) and \(U\) and subtract:

\[
E^2-U^2=t^2\left[\left(\lambda+\frac1\lambda\right)^2-\left(\lambda-\frac1\lambda\right)^2\right]=4t^2 .
\]

The squares of \(\lambda\) and \(1/\lambda\) cancel, while the cross terms \(+2\) and \(-2\) leave 4. This fixes the magnitude of \(E\). The sign follows from the ratio

\[
\frac EU=-\frac{\lambda+1/\lambda}{\lambda-1/\lambda}
=\frac{1+\lambda^2}{1-\lambda^2}>0 .
\]

The bound-state energy is therefore

\[
E_b=\operatorname{sgn}(U)\sqrt{U^2+4t^2}.
\]

An attractive site, \(U<0\), puts the level below the band; a repulsive site puts it above. The energy of opposite sign also satisfies the squared relation, but it violates the ratio just found. A state above the band can be bound because the lattice has no propagating states at that energy.

### Decay and weight on the defect

The equation at the defect gives \(\lambda=(U-E_b)/(2t)\). Define \(\kappa>0\) by \(|\lambda|=e^{-\kappa}\). Taking the modulus of \(U=t(\lambda-1/\lambda)\),

\[
\frac{|U|}{|t|}=\frac1{|\lambda|}-|\lambda|=e^\kappa-e^{-\kappa}=2\sinh\kappa .
\]

The probability falls as \(e^{-2\kappa|n|}\), so its decay length is \(d/(2\kappa)\). The amplitude keeps one sign if \(U/t<0\) and alternates from site to site if \(U/t>0\).

For normalization, sum the geometric series on both sides:

\[
\sum_n\lambda^{2|n|}=1+\frac{2\lambda^2}{1-\lambda^2}
=\frac{1+\lambda^2}{1-\lambda^2}.
\]

The probability on the defect site is the inverse of this sum, which is \(U/E_b\) by the ratio above:

\[
P_0=\frac{1-\lambda^2}{1+\lambda^2}=\frac{|U|}{\sqrt{U^2+4t^2}} .
\]

Differentiating \(E_b\) with respect to \(U\) gives the same expression. A small change \(\delta U\) moves the level by \(P_0\,\delta U\), because the electron feels the change only while it is on that site.

### Weak and strong defects

The distance from the level to the nearer band edge is

\[
\Delta=\sqrt{U^2+4t^2}-2|t|
=\frac{U^2}{\sqrt{U^2+4t^2}+2|t|},
\]

where the second form follows on multiplying and dividing by the sum of the two terms. For \(|U|\ll|t|\),

\[
\Delta\simeq\frac{U^2}{4|t|},\qquad \kappa\simeq\frac{|U|}{2|t|}.
\]

The state then spreads over many sites and should resemble a particle in a continuum. Take \(t>0\) and \(U<0\). Near the band bottom \(E\simeq-2t+tk^2d^2\), so the effective mass obeys \(\hbar^2/(2m^*)=td^2\). The defect acts as a delta well of strength \(g=|U|d\). With \(\psi\propto e^{-q|x|}\), the slope jumps by \(-2q\psi(0)\), and the Schrödinger equation requires \((\hbar^2/2m^*)2q=g\). Thus \(q=|U|/(2td)\), and the binding energy is \(td^2q^2=U^2/(4t)\), as found on the lattice.

For \(|U|\gg|t|\), expansion of the square root gives

\[
E_b\simeq U+\frac{2t^2}{U}.
\]

This is second-order perturbation theory: each of the two neighbours contributes \(t^2/(U-0)\). The electron is then almost confined to one site.

### The superlattice level

Along the growth axis, each well of the superlattice plays the part of a site. The host wells are 7.0 nm wide, the barriers 3.0 nm wide and 250 meV high, and the electron mass is 0.067 free-electron masses throughout. One well is 9.0 nm wide. These are rough typical values.

The two parameters come from a one-dimensional envelope-function equation, solved by finite differences on a 0.1 nm grid. A single well between thick barriers has its lowest level at 54.58 meV if it is 7.0 nm wide and at 38.33 meV if it is 9.0 nm wide, measured from the well bottom. Hence

\[
U=38.33-54.58=-16.25\ \text{meV}.
\]

The grid lowers the absolute levels slightly. Exact matching at the interfaces gives 54.60 and 38.34 meV, so \(U=-16.26\) meV, and it raises the miniband bottom and centre quoted below by 0.02 meV. The hopping and the depths do not change in the digits shown.

The hopping is taken from the lowest miniband of the regular superlattice. Its \(\cos kd\) component is \(-2t\cos kd\), with \(t=4.80\) meV. The energy formula gives

\[
E_b=-\sqrt{16.25^2+4(4.80)^2}\ \text{meV}
\simeq-18.9\ \text{meV}=-0.0189\ \text{eV}
\]

from the band centre. The model band edge is at \(-2t=-9.60\) meV, so the level lies \(\Delta\simeq9.3\) meV below the miniband.

The other quantities are

\[
\lambda=\frac{-16.25+18.88}{2(4.80)}\simeq0.27,\qquad
\kappa\simeq1.30,\qquad
P_0=\frac{16.25}{18.88}\simeq0.86 .
\]

The probability decay length in the host is \(10.0/(2\times1.2975)\simeq3.9\) nm, less than one period. Here \(|U|/t\simeq3.4\), so the strong-defect estimate is the useful one: it gives \(-19.1\) meV for the level. The weak-defect estimate of the depth, \(U^2/(4t)\simeq13.8\) meV, is far too large.

### How good is one state per well?

The same envelope equation can be solved for the complete structure, here with the wide well between twelve host wells on each side. This removes the assumption of one fixed state per well, although it is still an approximate description of the semiconductor. Its level lies 17.7 meV below the miniband centre, so the chain formula overestimates this distance by 1.2 meV, or about 7% of the envelope value.

The depth is 8.7 meV against 9.3 meV from the chain formula. Its absolute error is smaller, about 0.6 meV, although its relative error is still about 6%. The reason for the smaller absolute error can be read from the miniband, whose bottom is at 45.38 meV and whose centre is at 54.35 meV. The true edge of this fuller model is 8.97 meV below the centre, instead of 9.60 meV. Both the level and the edge are higher than in the chain model, and part of the error cancels. The edge shift, about 0.6 meV, is mainly the effect of second-neighbour hopping. This adds \(-2t_2\cos2kd\) to the band, with \(t_2=-0.35\) meV, and raises the bottom by about 0.7 meV; the remaining, longer-range terms lower it by slightly less than 0.1 meV.

The cell containing the wide well and half of each adjacent barrier holds 90% of the probability, against 86% on the defect site of the chain. The envelope state also decays faster in the host: its amplitude ratio per period is 0.23 instead of 0.27, and its probability decay length is 3.4 nm instead of 3.9 nm. Weaker hopping into the wide well would shift both the energy and the weight in the observed directions. An estimate from orthogonalized isolated-well states puts the hopping into the wide well at about \(0.76t\). With this change alone the chain gives \(-17.9\) meV and a weight of 0.90, so it accounts for most of the difference.

### What a real superlattice changes

Wells and barriers a few nanometres wide are realistic for GaAs/AlGaAs, but perfect periodicity is not. Thinning a single host well by one monolayer (one gallium plane and one arsenic plane), taken as 0.283 nm, raises its isolated level by 3.1 meV, which is comparable with \(t\). If all host wells were thinner by this amount, with the wide well and \(t\) held fixed, \(U\) would become \(-19.3\) meV and the depth would rise from 9.3 to about 12 meV. If instead the barrier width stays at 3.0 nm, \(t\) grows to 5.2 meV and the envelope depth rises from 8.7 to 10.9 meV. Random thickness errors instead spoil the assumption of identical host sites. Giving the barrier the same mass as the well is another simplification. Raising the barrier mass to 0.090, with the geometry, barrier height and well mass fixed, reduces \(t\) to 3.53 meV and \(|U|\) to 14.72 meV. The envelope depth changes only from 8.7 to 9.0 meV, because a smaller \(t\) deepens the level relative to the edge while a smaller \(|U|\) makes it shallower. In the chain formula the two changes give 10.7 and 8.0 meV separately and leave the depth at 9.3 meV together, so the small remaining rise lies outside that formula. Letting the well mass grow with energy as \(m(1+E/E_g)\), with \(E_g=1500\) meV, changes \(U\) to \(-15.9\) meV, a smaller correction.

Temperature and field limit the usefulness of the level as a trap. The thermal energy is 0.86 meV at 10 K, well below the depth, but 26 meV at 300 K, well above it. A field of 9.3 kV/cm produces a potential drop per period equal to the depth. Since 1 V across 1 µm is already 10 kV/cm, the flat-chain picture requires a much smaller internal field. In the tilted chain the level is almost unchanged near 1 kV/cm, but near 2 to 3 kV/cm it already mixes strongly with host levels that the field brings into resonance.

For spectroscopy, \(\Delta\) is the separation of two electron levels, not a complete optical line shift. The hole level also changes in the wide well, and the electron and hole attract each other. A hydrogen-like estimate for bulk material, with hole mass 0.40 and relative permittivity 12.9, gives a binding energy of 4.7 meV. Confinement in the wide well raises it: a variational estimate with a 135 meV hole barrier gives at least 7 to 9 meV for in-plane hole masses from 0.11 to 0.40, which is comparable with \(\Delta\). The attraction cannot be ignored when a line is assigned. The chain model also gives no capture or recombination rate. Finally, the electron is bound along the growth axis only. It remains free in the plane of the wells. If its in-plane kinetic energy is at least \(\Delta\), scattering that changes its in-plane momentum can therefore return it to the miniband without a change in total energy.

## Variation 1: altered bonds beside the defect

**Question.** The two bonds to site 0 have matrix element \(-t'\) instead of \(-t\), with \(t,t'>0\). Does an attractive site still always bind?

**Solution.** For \(|n|\ge1\), write \(\psi_n=A\lambda^{|n|}\), with \(E=-t(\lambda+1/\lambda)\) as before. The equation at site 1 is

\[
-t(\lambda+1/\lambda)A\lambda=-tA\lambda^2-t'\psi_0 ,
\]

which gives \(A=(t'/t)\psi_0\). At site 0,

\[
E=U-\frac{2t'^2}{t}\lambda .
\]

Equate the two energies, multiply by \(-\lambda/t\), and set \(r=t'^2/t^2\):

\[
f(\lambda)=(2r-1)\lambda^2-\frac Ut\lambda-1=0 .
\]

A state below the band needs a root with \(0<\lambda<1\). We have \(f(0)=-1\) and \(f(1)=2r-2-U/t\). If \(f(1)>0\), there is a root in between. If \(f(1)\le0\), there is none: for \(r\ge1/2\), \(f\) has at most one positive root, and it is not below 1; for \(r<1/2\), the product of the roots is \(1/(1-2r)\ge1\), so a root below 1 would have its partner above 1 and \(f(1)\) would be positive. The condition for a level below the band is therefore

\[
U<2t(r-1).
\]

If \(t'<t\), an attractive site binds only when \(|U|>2(t^2-t'^2)/t\). Binding by an arbitrarily weak defect thus depends on the bonds being unchanged or strengthened. Replacing \(U\) by \(-U\) gives the condition above the band. For \(U=0\) and \(t'>t\) both conditions hold, and the stronger bonds alone produce one level on each side.

## Variation 2: the shifted site at the end of a chain

**Question.** The chain occupies \(n=0,1,2,\dots\), all bonds are \(-t\), and the end site has energy \(U\). When is there a bound state?

**Solution.** The decaying solution is \(\psi_n=\psi_0\lambda^n\). Site 0 now has one neighbour, so \(E=U-t\lambda\). Equating this to \(-t\lambda-t/\lambda\) gives

\[
\lambda=-\frac tU .
\]

The requirement \(|\lambda|<1\) means \(|U|>|t|\). When it holds,

\[
E=-t\left(-\frac tU-\frac Ut\right)=U+\frac{t^2}{U}.
\]

At \(|U|=|t|\) this energy reaches the band edge, \(2|t|\) in magnitude, and the decay length diverges. The defect inside the chain has no such threshold. With \(U=0\), the waves of the half-chain are \(\psi_n\propto\sin[(n+1)kd]\), because the missing neighbour acts as a node at \(n=-1\). Their amplitude on the end site, \(\sin kd\), vanishes at both band edges, so a weak shift there has little effect on the waves near the edges. The site must be shifted by more than \(|t|\) to hold the electron.
